# Inner-shell tunnelling and the shared tails of Hartree-Fock and Dyson orbitals: verification in Python

```python
# RESULT UNDER TEST
# A Hartree-Fock inner orbital can inherit the slow tail of the highest orbital
# through exchange. Exact Dyson amplitudes can inherit a slow tail as well,
# through coupling of ion states. That forced tail is not a tunnelling rate:
# the weak-field partial rate of channel n keeps exp(-2 kappa_n^3/(3 F)).
# Symbols (atomic units inside): I = ionization energy, kappa = sqrt(2 I),
# F = static field, W = w/(x+b)^2 = channel coupling, c = inner amplitude of
# channel 1 relative to channel 0, C = outgoing amplitude, gap = I1 - I0.
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy import sparse
from scipy.constants import physical_constants as pc
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.sparse.linalg import splu
from scipy.special import airy, expi, expn
from pyscf import gto, scf as pyscf_scf

EV = pc["Hartree energy in eV"][0]
ANG = pc["Bohr radius"][0] * 1e10
FIELD = pc["atomic unit of electric field"][0] * 1e-10


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- Part 1: radial Hartree-Fock for Si2+ ----------
def radial_grid(edges, n):
    """Lobatto finite elements; returns nodes, weights and -d2/dr2."""
    leg = Legendre.basis(n - 1)
    t = np.concatenate(([-1.0], np.sort(leg.deriv().roots().real), [1.0]))
    wt = 2.0 / (n * (n - 1) * leg(t) ** 2)
    diff = t[:, None] - t[None, :] + np.eye(n)
    bary = 1.0 / np.prod(diff, axis=1)
    der = bary[None, :] / bary[:, None] / diff
    np.fill_diagonal(der, 0.0)
    np.fill_diagonal(der, -der.sum(axis=1))
    size = (len(edges) - 1) * (n - 1) + 1
    r, weight, stiff = np.zeros(size), np.zeros(size), np.zeros((size, size))
    for e in range(len(edges) - 1):
        half = 0.5 * (edges[e + 1] - edges[e])
        part = slice(e * (n - 1), e * (n - 1) + n)
        r[part] = edges[e] + half * (t + 1.0)
        weight[part] += half * wt
        stiff[part, part] += der.T @ (wt[:, None] * der) / half
    stiff /= np.sqrt(np.outer(weight, weight))
    return r[1:-1], weight[1:-1], stiff[1:-1, 1:-1]


r_a, r_b = 4.0 / ANG, 4.5 / ANG
edges = np.array([0, 0.3, 0.9, 1.8, 3.2, 4.9, 6.3, r_a, r_b, 11.0, 15.0])
r, weight, minus_d2 = radial_grid(edges, 14)
charge = 14.0
kernel = []
for L in range(3):
    inverse = np.linalg.inv(minus_d2 + np.diag(L * (L + 1) / r**2))
    scale = r * np.sqrt(weight)
    kernel.append((2 * L + 1) * inverse / np.outer(scale, scale)
                  + np.outer(r**L, r**L) / edges[-1] ** (2 * L + 1))
outer = r > 3.0


def polish_tail(fock, energy, vec):
    """Solve the outer equations again to keep small tails accurate."""
    vec = vec.copy()
    block = fock[np.ix_(outer, outer)] - energy * np.eye(outer.sum())
    vec[outer] = np.linalg.solve(block, -fock[np.ix_(outer, ~outer)] @ vec[~outer])
    return vec


def hartree_fock(exchange_3s_on_2p):
    """Self-consistent 1s2 2s2 2p6 3s2; the switch acts only in the 2p equation."""
    core_s = 0.5 * minus_d2 - np.diag(charge / r)
    core_p = core_s + np.diag(1.0 / r**2)
    screen = np.diag(11.0 * (1.0 - np.exp(-1.5 * r)) / r)
    fock_s, fock_p = core_s + screen, core_p + screen
    old = np.zeros(4)
    for iteration in range(160):
        es, vs = eigh(fock_s, subset_by_index=[0, 2])
        ep, vp = eigh(fock_p, subset_by_index=[0, 0])
        s = [polish_tail(fock_s, es[k], vs[:, k]) for k in range(3)]
        p = polish_tail(fock_p, ep[0], vp[:, 0])
        density = 2.0 * sum(q**2 for q in s) + 6.0 * p**2
        hartree = np.diag(kernel[0] @ density)
        pp = np.outer(p, p)
        new_s = core_s + hartree - pp * kernel[1]
        new_p = core_p + hartree - pp * (kernel[0] + 0.4 * kernel[2])
        for k, q in enumerate(s):
            qq = np.outer(q, q)
            new_s = new_s - qq * kernel[0]
            factor = exchange_3s_on_2p if k == 2 else 1.0
            new_p = new_p - factor * qq * kernel[1] / 3.0
        fock_s = 0.4 * fock_s + 0.6 * new_s
        fock_p = 0.4 * fock_p + 0.6 * new_p
        now = np.append(es, ep)
        change = np.max(abs(now - old))
        old = now
    assert change < 1e-7
    return es, ep[0], s, p


ia, ib = np.argmin(abs(r - r_a)), np.argmin(abs(r - r_b))


def radial_decay(vec):
    value = vec / np.sqrt(weight)
    return -np.log(abs(value[ib] / value[ia])) / (r[ib] - r[ia])


es, e2p, s_orb, p_orb = hartree_fock(1.0)
es_off, e2p_off, s_off, p_off = hartree_fock(0.0)
mol = gto.M(atom="Si 0 0 0", charge=2, basis="cc-pvqz", verbose=0)
reference = pyscf_scf.RHF(mol).run(conv_tol=1e-10)
mo = np.sort(reference.mo_energy)
assert np.max(abs(np.array([es[1], e2p, es[2]]) - mo[[1, 2, 5]])) < 0.01

log_slope = np.log(r_b / r_a) / (r_b - r_a)
k3s, k2p, k2p_off = (np.sqrt(-2 * e) for e in (es[2], e2p, e2p_off))
own_decay = k2p - 3.0 / k2p * log_slope
own_decay_off = k2p_off - 3.0 / k2p_off * log_slope
decay_3s, decay_2p = radial_decay(s_orb[2]), radial_decay(p_orb)
decay_off = radial_decay(p_off)
assert abs(decay_2p - decay_3s - 2.0 * log_slope) < 0.1
assert abs(decay_off / own_decay_off - 1.0) < 0.02
assert decay_2p < 0.75 * own_decay
dipole = np.sum(p_orb * r * s_orb[2])
gap_hf = es[2] - e2p
t_hf = 2.0 * (k3s - 3.0 / k3s / r_b) / (r_b * gap_hf)
ratio_hf = p_orb[ib] / s_orb[2][ib]
lead_hf = dipole / (3.0 * r_b**2 * gap_hf)
forced_hf = lead_hf * (1.0 + t_hf + 1.5 * t_hf**2)
assert abs(ratio_hf / forced_hf - 1.0) < 0.06

print("Si2+ Hartree-Fock, nonrelativistic")
show("energy 3s", es[2] * EV, "eV")
show("energy 2p", e2p * EV, "eV")
show("energy 2s", es[1] * EV, "eV")
show("Gaussian-basis energy 3s", mo[5] * EV, "eV")
show("Gaussian-basis energy 2p", mo[2] * EV, "eV")
show("kappa from 3s energy", k3s / ANG, "1/angstrom")
show("kappa from 2p energy", k2p / ANG, "1/angstrom")
show("tail interval start", r_a * ANG, "angstrom")
show("tail interval end", r_b * ANG, "angstrom")
show("actual 3s decay", decay_3s / ANG, "1/angstrom")
show("actual 2p decay", decay_2p / ANG, "1/angstrom")
show("2p decay expected from own energy", own_decay / ANG, "1/angstrom")
show("2p decay, 3s exchange off", decay_off / ANG, "1/angstrom")
show("own-energy law, 3s exchange off", own_decay_off / ANG, "1/angstrom")
show("radial dipole D(2p,3s)", dipole * ANG, "angstrom")
show("P2p/P3s at interval end", ratio_hf)
show("forced-tail formula, leading", lead_hf)
show("forced-tail formula, corrected", forced_hf)

# ---------- Part 2: Dyson amplitudes from a two-electron wave function ----------
step, box, nuclear = 0.25, 24.0, 1.5
x = np.arange(-box + step, box - 0.5 * step, step)
n = len(x)
h1 = sparse.diags([np.full(n - 1, -0.5 / step**2),
                   1.0 / step**2 - nuclear / np.sqrt(x**2 + 1.0),
                   np.full(n - 1, -0.5 / step**2)], [-1, 0, 1])
ion_energy, ion = eigh(h1.toarray(), subset_by_index=[0, 1])
repulsion = 1.0 / np.sqrt((x[:, None] - x[None, :]) ** 2 + 1.0)
one = sparse.identity(n)
ham = (sparse.kron(h1, one) + sparse.kron(one, h1)
       + sparse.diags(repulsion.ravel())).tocsc()
shift = -1.6
lu = splu((ham - shift * sparse.identity(n * n)).tocsc(),
          permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
          options=dict(SymmetricMode=True))
psi = np.outer(ion[:, 0], ion[:, 0]).ravel()
for iteration in range(80):
    psi = lu.solve(psi)
    psi /= np.linalg.norm(psi)
two_energy = psi @ (ham @ psi)
assert np.linalg.norm(ham @ psi - two_energy * psi) < 1e-9
dyson = ion.T @ psi.reshape(n, n)
ip = ion_energy - two_energy
gap_d = ip[1] - ip[0]
i15, i16, i17 = (np.argmin(abs(x - q)) for q in (15.0, 16.0, 17.0))
dyson_decay = -np.log(abs(dyson[:, i17] / dyson[:, i15])) / 2.0
own_dyson = np.sqrt(2 * ip[1])
own_dyson -= (nuclear - 1.0) / own_dyson * np.log(17.0 / 15.0) / 2.0
coupling = repulsion[i16] @ (ion[:, 0] * ion[:, 1])
t_d = 2.0 * dyson_decay[0] / (16.0 * gap_d)
lead_d = -coupling / gap_d
forced_d = lead_d * (1 + t_d + 1.5 * t_d**2 + 3 * t_d**3)
ratio_d = dyson[1, i16] / dyson[0, i16]
assert abs(ratio_d / forced_d - 1.0) < 0.10
assert dyson_decay[1] < 0.5 * (dyson_decay[0] + own_dyson)

print("Two-electron model, Dyson amplitudes")
show("I0", ip[0] * EV, "eV")
show("I1", ip[1] * EV, "eV")
show("distance of ratio", 16.0 * ANG, "angstrom")
show("decay of d0", dyson_decay[0] / ANG, "1/angstrom")
show("decay of d1", dyson_decay[1] / ANG, "1/angstrom")
show("d1 decay expected from I1", own_dyson / ANG, "1/angstrom")
show("|d1/d0|", abs(ratio_d))
show("forced formula, leading", abs(lead_d))
show("forced formula, corrected", abs(forced_d))

# ---------- Part 3: coupled tunnelling channels ----------
I0, I1, c = 10.0 / EV, 15.0 / EV, 0.5
w, b = 2.0 / (EV * ANG**2), 1.5 / ANG
gap = I1 - I0
k0, k1 = np.sqrt(2 * I0), np.sqrt(2 * I1)


def outgoing(position, ionization, F):
    """Outgoing Airy solution Bi + i Ai and its derivative in x."""
    a = (2 * F) ** (1 / 3)
    turn = np.exp(2j * np.pi / 3)
    ai, dai = airy(a * (ionization / F - position) * turn)[:2]
    phase = 2 * np.exp(1j * np.pi / 6)
    return phase * ai, -phase * turn * a * dai


def dressed_start(position, ionization, other_gap, F):
    """Main channel plus the small ion polarization in the other channel."""
    o, do = outgoing(position, ionization, F)
    q, dq, y, g = 2 * (ionization - F * position), -2 * F, position + b, other_gap
    W0, W1, W2, W3, W4 = w/y**2, -2*w/y**3, 6*w/y**4, -24*w/y**5, 120*w/y**6
    f = -W0/g + (-2*W2*q - W1*dq)/(2*g**3) - W2/(2*g**2)
    f1 = -W1/g + (-2*W3*q - 3*W2*dq)/(2*g**3) - W3/(2*g**2)
    f2 = -W2/g + (-2*W4*q - 5*W3*dq)/(2*g**3)
    forced = f * o + f1 / g * do
    dforced = f1 * o + f * do + f2 / g * do + f1 / g * q * o
    return o, do, forced, dforced


def coupled_solution(F):
    """Integrate both channels on the real axis, to all orders in W."""
    far = 400.0
    o0, do0, f1, df1 = dressed_start(far, I0, gap, F)
    o1, do1, f0, df0 = dressed_start(far, I1, -gap, F)
    start = np.array([[o0, f0], [f1, o1], [do0, df0], [df1, do1]], complex)

    def rhs(position, flat):
        y = flat.reshape(4, 2)
        W = w / (position + b) ** 2
        out = np.empty_like(y)
        out[:2] = y[2:]
        out[2] = 2 * (I0 - F * position) * y[0] + 2 * W * y[1]
        out[3] = 2 * (I1 - F * position) * y[1] + 2 * W * y[0]
        return out.ravel()

    points = [4 * I0 / F, 2 * I0 / F, 0.0]
    sol = solve_ivp(rhs, (far, 0.0), start.ravel(), method="DOP853",
                    t_eval=points, rtol=1e-11, atol=1e-15)
    assert sol.success
    values = [sol.y[:, k].reshape(4, 2) for k in range(3)]
    C = np.linalg.solve(values[2][:2], np.array([1.0, c], complex))
    fluxes = []
    for y in values:
        u = y @ C
        fluxes.append(np.imag(np.conj(u[:2]) * u[2:]))
    return C, fluxes


nodes, node_weights = leggauss(20)
panels = np.arange(0.0, 200.0, 2.0)
ray = (panels[:, None] + 1.0 + nodes[None, :]).ravel()
ray_weights = np.tile(node_weights, len(panels))


def contour_amplitude(F):
    """First order in W, with Green's identity on the upward contour x = i y."""
    a = (2 * F) ** (1 / 3)
    position = 1j * ray
    o1, do1 = outgoing(0.0, I1, F)
    p0, dp0 = airy(a * I1 / F)[:2]
    p = airy(a * (I1 / F - position))[0]
    regular = (p * o1 - p0 * outgoing(position, I1, F)[0])
    regular = regular / (-a * dp0 * o1 - p0 * do1)
    u0 = outgoing(position, I0, F)[0] / outgoing(0.0, I0, F)[0]
    integral = 1j * np.sum(ray_weights * 2 * w / (position + b) ** 2 * regular * u0)
    return c - integral


delta, total = (k1 - k0) * b, (k1 + k0) * b
J_minus = np.exp(-delta) / b * (np.exp(delta) + delta * (-expi(delta) + 1j * np.pi))
J_plus = np.exp(total) * expn(2, total) / b
B_zero = c - w / k1 * (J_minus - J_plus)
B_low = contour_amplitude(0.1 / FIELD)
assert abs(B_low - B_zero) < 0.02 * abs(B_zero)

fields = np.array([1.0, 1.5, 2.0])
rates, amplitudes, flux_data, contour_values = [], [], [], []
for field in fields:
    F = field / FIELD
    C, fluxes = coupled_solution(F)
    rates.append(abs(C) ** 2 * (2 * F) ** (1 / 3) / np.pi)
    amplitudes.append(C[1] * outgoing(0.0, I1, F)[0])
    contour_values.append(contour_amplitude(F))
    flux_data.append(fluxes)
    assert abs(amplitudes[-1] / contour_values[-1] - 1.0) < 0.03
rates = np.array(rates)
assert abs(np.sum(flux_data[2][2]) / np.sum(rates[2]) - 1.0) < 1e-3
slope = np.log(rates[2, 1] / rates[0, 1]) / (1 / fields[2] - 1 / fields[0])
own_slope, outer_slope = -2 * k1**3 / 3 * FIELD, -2 * k0**3 / 3 * FIELD
assert abs(slope / own_slope - 1.0) < 0.03
assert abs(slope / outer_slope - 1.0) > 0.3
branch = rates[:, 1] / rates[:, 0]
share4, share2 = [q[1] / np.sum(q) for q in flux_data[0][:2]]
assert share2 > 50 * branch[0] and share2 > 5 * share4
F_low = fields[0] / FIELD
weak_rate = abs(B_zero) ** 2 * k1 * np.exp(-2 * k1**3 / (3 * F_low))
assert abs(rates[0, 1] / weak_rate - 1.0) < 0.15

print("Two-channel field model")
show("I0", I0 * EV, "eV")
show("I1", I1 * EV, "eV")
show("coupling w", w * EV * ANG**2, "eV angstrom^2")
show("coupling length b", b * ANG, "angstrom")
show("inner amplitude ratio c", c)
show("|B| at zero field, closed form", abs(B_zero))
show("|B| at 0.1 V/angstrom, contour", abs(B_low))
show("|B| at 1 V/angstrom, contour", abs(contour_values[0]))
show("|B| at 1 V/angstrom, coupled", abs(amplitudes[0]))
for field, value in zip(fields, branch):
    show(f"rate ratio G1/G0 at {field:.1f} V/angstrom", value)
show("slope of ln G1 against 1/F", slope, "V/angstrom")
show("slope from I1", own_slope, "V/angstrom")
show("slope from I0", outer_slope, "V/angstrom")
show("outer exit at 1 V/angstrom", I0 / F_low * ANG, "angstrom")
show("channel-1 flux share at 2 exits", share2)
show("channel-1 flux share at 4 exits", share4)
show("misread share / true rate ratio", share2 / branch[0])
show("G1 / weak-field formula at 1 V/angstrom", rates[0, 1] / weak_rate)
print("all good")
```

It prints:

```
Si2+ Hartree-Fock, nonrelativistic
energy 3s: -32.163 eV
energy 2p: -137.16 eV
energy 2s: -189.02 eV
Gaussian-basis energy 3s: -32.164 eV
Gaussian-basis energy 2p: -137.18 eV
kappa from 3s energy: 2.9055 1/angstrom
kappa from 2p energy: 6 1/angstrom
tail interval start: 4 angstrom
tail interval end: 4.5 angstrom
actual 3s decay: 2.4266 1/angstrom
actual 2p decay: 2.9279 1/angstrom
2p decay expected from own energy: 5.7774 1/angstrom
2p decay, 3s exchange off: 5.7771 1/angstrom
own-energy law, 3s exchange off: 5.7678 1/angstrom
radial dipole D(2p,3s): 0.091778 angstrom
P2p/P3s at interval end: 0.00022823
forced-tail formula, leading: 0.00020719
forced-tail formula, corrected: 0.00022569
Two-electron model, Dyson amplitudes
I0: 10.419 eV
I1: 25.684 eV
distance of ratio: 8.4668 angstrom
decay of d0: 1.5847 1/angstrom
decay of d1: 1.881 1/angstrom
d1 decay expected from I1: 2.5534 1/angstrom
|d1/d0|: 0.0085993
forced formula, leading: 0.0063026
forced formula, corrected: 0.0079337
Two-channel field model
I0: 10 eV
I1: 15 eV
coupling w: 2 eV angstrom^2
coupling length b: 1.5 angstrom
inner amplitude ratio c: 0.5
|B| at zero field, closed form: 0.44955
|B| at 0.1 V/angstrom, contour: 0.45025
|B| at 1 V/angstrom, contour: 0.45611
|B| at 1 V/angstrom, coupled: 0.45626
rate ratio G1/G0 at 1.0 V/angstrom: 3.7408e-09
rate ratio G1/G0 at 1.5 V/angstrom: 1.5773e-06
rate ratio G1/G0 at 2.0 V/angstrom: 3.2649e-05
slope of ln G1 against 1/F: -39.717 V/angstrom
slope from I1: -39.684 V/angstrom
slope from I0: -21.601 V/angstrom
outer exit at 1 V/angstrom: 10 angstrom
channel-1 flux share at 2 exits: 6.4873e-07
channel-1 flux share at 4 exits: 3.7041e-08
misread share / true rate ratio: 173.42
G1 / weak-field formula at 1 V/angstrom: 1.0227
all good
```
